# Dudarev's Hubbard correction from Hartree-Fock minus fully localised double counting

## The physical question

Take a solid or molecule with a partly filled shell of localised orbitals, say a d shell, and treat it with a density functional of the local (LDA) or gradient-corrected (GGA) type. Within one spin channel, the Kohn-Sham potential is the same function of position for every orbital, filled or empty. The separation of a filled and an empty orbital of the shell then comes from the shape of this common potential (the ligand field and any asphericity of the shell's own density) and from hopping, not from an explicit distinction between filled and empty orbitals. Yet an electron in a filled orbital does not repel itself, while an electron added to an empty orbital is repelled by all the others. Hartree-Fock theory makes this distinction. One may therefore add a Hartree-Fock energy for the shell and subtract the part of the shell's repulsion that the functional already contains. The theorem below gives the resulting energy and its effect on the levels.

## Setting and assumptions

**A1. State.** The system is described by one determinant of orthonormal orbitals $\psi_{i\sigma}$, with collinear spin $\sigma=\uparrow,\downarrow$. The shell has $M\ge 2$ fixed orthonormal orbitals $\phi_m$ per spin. With $C^\sigma_{mi}=\langle\phi_m|\psi_{i\sigma}\rangle$, its occupation matrix is

$$n^\sigma_{mm'}=\sum_{i\,\rm occ}C^\sigma_{mi}C^{\sigma *}_{m'i}=\langle c^\dagger_{m'\sigma}c_{m\sigma}\rangle,\qquad N_\sigma=\mathrm{Tr}\,n^\sigma .$$

For a unit vector $x$, $x^\dagger n^\sigma x=\sum_i|\sum_m x_m^*C^\sigma_{mi}|^2$ is the squared length of a shell orbital projected on the occupied space. The eigenvalues of $n^\sigma$ therefore lie between 0 and 1. They can be fractional, because the occupied orbitals extend beyond the shell.

**A2. Interaction.** The shell's Coulomb energy is replaced by its orbital average, defined in Lemma 2. Two numbers survive: $U$ for a pair of opposite spins and $U_{\rm eff}=U-J$ for a pair of parallel spins.

**A3. Double counting.** The functional is taken to contain the averaged energy that the shell would have with integer orbital occupations, continued as a polynomial to all $N_\sigma$. This "fully localised" form is a model of the functional, not a consequence of it.

**A4.** $U$, $J$ and the $\phi_m$ do not change when the $\psi_{i\sigma}$ are varied, and $U_{\rm eff}>0$.

## Theorem

Under A1 to A4:

(i) The correction $E_U=E_{\rm HF}-E_{\rm dc}$ is

$$E_U=\frac{U_{\rm eff}}{2}\sum_\sigma\mathrm{Tr}\left[n^\sigma(1-n^\sigma)\right].$$

(ii) Its potential within the shell is

$$v^\sigma=U_{\rm eff}\left(\tfrac12-n^\sigma\right).$$

(iii) Let the remaining one-electron Hamiltonian $h$ be held fixed, and let two of its eigenorbitals lie wholly in the shell, one filled and one empty. The correction lowers the first by $U_{\rm eff}/2$, raises the second by $U_{\rm eff}/2$, and so adds $U_{\rm eff}$ to their separation.

The parameter in all three results is $U_{\rm eff}=U-J$, the parallel-spin pair energy. It equals the opposite-spin repulsion $U$ only if $J=0$.

## Lemma 1: the Hartree-Fock energy of the shell

Write the Coulomb integrals as

$$V_{ijkl}=\iint\phi_i^*(\mathbf r)\phi_j^*(\mathbf r')\,v(|\mathbf r-\mathbf r'|)\,\phi_k(\mathbf r)\phi_l(\mathbf r')\,d\mathbf r\,d\mathbf r' ,$$

where $v$ is the Coulomb repulsion. The shell's interaction is

$$\hat H=\tfrac12\sum_{\sigma\sigma'}\sum_{ijkl}V_{ijkl}\,c^\dagger_{i\sigma}c^\dagger_{j\sigma'}c_{l\sigma'}c_{k\sigma}.$$

Its expectation value in the determinant is

$$E=\sum_{ijkl}V_{ijkl}\,n^\uparrow_{ki}n^\downarrow_{lj}+\tfrac12\sum_\sigma\sum_{ijkl}V_{ijkl}\left(n^\sigma_{ki}n^\sigma_{lj}-n^\sigma_{li}n^\sigma_{kj}\right).$$

*Proof.* Expand $c_{k\sigma}=\sum_pC^\sigma_{kp}a_{p\sigma}$, where $a_{p\sigma}$ removes an electron from $\psi_{p\sigma}$. Empty orbitals contribute nothing, since $a_{p\sigma}$ then annihilates the determinant. For occupied orbitals of one spin,

$$\langle a_p^\dagger a_q^\dagger a_sa_r\rangle=\delta_{pr}\delta_{qs}-\delta_{ps}\delta_{qr},$$

because the two removed electrons must be put back, and exchanging them costs a sign. Multiplying by $C^*_{ip}C^*_{jq}C_{ls}C_{kr}$ and summing gives $n_{ki}n_{lj}-n_{li}n_{kj}$. For opposite spins the exchanged term is absent. The two orders $\uparrow\downarrow$ and $\downarrow\uparrow$ are equal, since $V_{ijkl}=V_{jilk}$, and this cancels the factor $\tfrac12$. $\square$

## Lemma 2: the orbital average

Rotate the electrons among the shell orbitals, $n^\sigma\to u\,n^\sigma u^\dagger$, and average the energy of Lemma 1 over all diagonal phase matrices and all permutations $u$, independently for the two spins. The result is

$$E_{\rm HF}=UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma\left[N_\sigma^2-\mathrm{Tr}(n^\sigma)^2\right],$$

with

$$U=\frac1{M^2}\sum_{ij}V_{ijij},\qquad U-J=\frac1{M(M-1)}\sum_{i\neq j}(V_{ijij}-V_{ijji}).$$

*Proof.* For parallel spins, drop $\sigma$ and put $\Gamma_{kl,ij}=n_{ki}n_{lj}-n_{li}n_{kj}$. This changes sign under $k\leftrightarrow l$ and under $i\leftrightarrow j$, so it vanishes for $k=l$ or $i=j$. Phases $\theta_m$ multiply it by $e^{i(\theta_k+\theta_l-\theta_i-\theta_j)}$. The phase average is zero unless $k,l$ are the same two orbitals as $i,j$. Averaging over permutations then makes all the surviving $\Gamma_{ij,ij}$ with $i\ne j$ equal to one number $g$:

$$\overline{\Gamma}_{kl,ij}=g\,(\delta_{ki}\delta_{lj}-\delta_{li}\delta_{kj}).$$

The sum of $\Gamma_{ij,ij}$ over $i,j$ is unchanged by the rotations, which fixes $g$:

$$M(M-1)\,g=\sum_{ij}(n_{ii}n_{jj}-n_{ji}n_{ij})=N^2-\mathrm{Tr}\,n^2 .$$

The parallel-spin energy is

$$\tfrac12\sum_{ijkl} V_{ijkl}\overline\Gamma_{kl,ij}=\frac g2\sum_{ij}(V_{ijij}-V_{ijji})=\frac{U-J}2(N^2-\mathrm{Tr}\,n^2),$$

where the terms $i=j$ cancel by themselves. For opposite spins the same averages turn each matrix $n^\sigma$ into $(N_\sigma/M)\,1$. The first term of Lemma 1 becomes $(N_\uparrow N_\downarrow/M^2)\sum_{ij}V_{ijij}=UN_\uparrow N_\downarrow$. $\square$

**The d shell.** Let $F^k$ be the Slater integrals, the radial integrals that multiply the Legendre polynomial $P_k(\cos\gamma)$ in the multipole expansion of $v$, with $\gamma$ the angle between $\mathbf r$ and $\mathbf r'$. The density $\sum_i|\phi_i|^2$ of a complete shell is spherical, so only $k=0$ enters $\sum_{ij}V_{ijij}=25F^0$, and $U=F^0$. For the exchange sum, the addition theorem gives

$$\sum_i\phi_i(\mathbf r)\phi_i^*(\mathbf r')=R(r)R(r')\frac{5}{4\pi}P_2(\cos\gamma),$$

with $R$ the radial function. The sum therefore contains the square of $P_2$. Since $\iint d\Omega\,d\Omega'=8\pi^2\int_{-1}^1dx$ for a function of $x=\cos\gamma$,

$$\sum_{ij}V_{ijji}=\frac{25}{16\pi^2}\,8\pi^2\sum_kF^k\int_{-1}^1P_2^2P_k\,dx=\frac{25}{2}\sum_kF^k\int_{-1}^1P_2^2P_k\,dx .$$

From $P_2^2=\tfrac15P_0+\tfrac27P_2+\tfrac{18}{35}P_4$ and $\int_{-1}^1 P_k^2dx=2/(2k+1)$, the integrals are $\tfrac25,\tfrac4{35},\tfrac4{35}$ for $k=0,2,4$. Hence

$$U-J=\frac{25F^0-5F^0-\tfrac{10}{7}(F^2+F^4)}{20}=F^0-\frac{F^2+F^4}{14},$$

and $J=(F^2+F^4)/14$.

**What the average drops.** Take the round parameters $F^0=5$, $F^2=8$, $F^4=6$ eV. Then $U=5$ eV, $J=14/14=1$ eV and $U_{\rm eff}=4$ eV. Diagonalising the full interaction for two parallel-spin d electrons gives seven orbital states at 3.57 eV (the term $^3F$) and three at 5.00 eV ($^3P$). Their mean is $(7\times3.57+3\times5.00)/10=4.00$ eV, which is $U_{\rm eff}$. The multiplet splitting of 1.43 eV is lost. Where it decides which orbitals are filled, the averaged interaction is not sufficient.

## Proof of the theorem

**Double counting.** If each orbital of the shell is filled or empty, in whatever basis diagonalises $n^\sigma$, then $(n^\sigma)^2=n^\sigma$ and $\mathrm{Tr}(n^\sigma)^2=N_\sigma$. Inserting this in Lemma 2 and applying A3 gives

$$E_{\rm dc}=UN_\uparrow N_\downarrow+\frac{U-J}2\sum_\sigma N_\sigma(N_\sigma-1).$$

With $N=N_\uparrow+N_\downarrow$ one has

$$N(N-1)=2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma(N_\sigma-1),$$

so the same expression can be written as

$$E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).$$

**Part (i).** In the difference, the opposite-spin terms cancel, and so does each $N_\sigma^2$:

$$E_{\rm HF}-E_{\rm dc}=\frac{U_{\rm eff}}2\sum_\sigma\left[N_\sigma^2-\mathrm{Tr}(n^\sigma)^2-N_\sigma^2+N_\sigma\right]=\frac{U_{\rm eff}}2\sum_\sigma\mathrm{Tr}\left[n^\sigma-(n^\sigma)^2\right].$$

**Part (ii).** Vary $n^\sigma$ by $\delta n^\sigma$. The two matrices need not commute, but the trace is cyclic:

$$\delta E_U=\frac{U_{\rm eff}}2\sum_\sigma\mathrm{Tr}\left(\delta n^\sigma-\delta n^\sigma n^\sigma-n^\sigma\delta n^\sigma\right)=\sum_\sigma\mathrm{Tr}\left[U_{\rm eff}(\tfrac12-n^\sigma)\,\delta n^\sigma\right].$$

The matrix multiplying $\delta n^\sigma$ is $v^\sigma$; in components, $v^\sigma_{mm'}=\partial E_U/\partial n^\sigma_{m'm}$. To see how it acts on the orbitals, vary $\langle\psi_{i\sigma}|$ alone. Then $\delta n^\sigma_{m'm}=\langle\phi_{m'}|\psi_{i\sigma}\rangle\langle\delta\psi_{i\sigma}|\phi_m\rangle$, and

$$\delta E_U=\langle\delta\psi_{i\sigma}|\hat v^\sigma|\psi_{i\sigma}\rangle,\qquad \hat v^\sigma=\sum_{mm'}|\phi_m\rangle v^\sigma_{mm'}\langle\phi_{m'}| .$$

This operator is added to the Kohn-Sham Hamiltonian $h$.

**Part (iii).** A filled orbital lying wholly in the shell is an eigenvector of $n^\sigma$ with eigenvalue 1, and an empty one has eigenvalue 0. By (ii), $\hat v^\sigma$ multiplies them by $-U_{\rm eff}/2$ and $+U_{\rm eff}/2$. Both remain eigenorbitals of $h+\hat v^\sigma$, with energies

$$\varepsilon_{\rm filled}-\frac{U_{\rm eff}}2,\qquad \varepsilon_{\rm empty}+\frac{U_{\rm eff}}2 .$$

If every eigenorbital of $h$ is either wholly inside or wholly outside the shell, filled levels move down or stay, and empty levels move up or stay. The filling is then unchanged and the solution is self-consistent for this $h$. $\square$

## Remarks

**Where the splitting comes from.** Differentiating the two energies separately gives

$$v^\sigma_{\rm HF}=UN_{-\sigma}+U_{\rm eff}(N_\sigma-n^\sigma),\qquad v^\sigma_{\rm dc}=UN_{-\sigma}+U_{\rm eff}(N_\sigma-\tfrac12).$$

In the Hartree-Fock term, a filled orbital feels $N_\sigma-1$ parallel-spin electrons and an empty one feels $N_\sigma$. This difference of one electron is the splitting $U_{\rm eff}$. The double-counting potential is the same for all orbitals of one spin. It splits nothing, but it places the two shifts symmetrically about zero.

**Number fluctuations.** The identity $\hat N_\sigma(\hat N_\sigma-1)=\sum_{ij}c^\dagger_{i\sigma}c^\dagger_{j\sigma}c_{j\sigma}c_{i\sigma}$ and the factorisation in Lemma 1 give $\langle\hat N_\sigma(\hat N_\sigma-1)\rangle=N_\sigma^2-\mathrm{Tr}(n^\sigma)^2$. Therefore

$$\langle\hat N_\sigma^2\rangle-\langle\hat N_\sigma\rangle^2=N_\sigma-\mathrm{Tr}(n^\sigma)^2=\mathrm{Tr}[n^\sigma(1-n^\sigma)].$$

In a determinant, $E_U$ is thus $U_{\rm eff}/2$ times the sum of the variances of the shell's electron number in the two spin channels. It is never negative, and it vanishes when all eigenvalues of $n^\sigma$ are 0 or 1. In that case the energy is uncorrected, but the potential still separates the filled from the empty orbitals of a spin channel that contains both, because the slope of $f(1-f)$ is $+1$ at $f=0$ and $-1$ at $f=1$.

**One fractional orbital.** Let one orbital have occupation $f$ and all others be empty. Then $N_\sigma^2=\mathrm{Tr}(n^\sigma)^2=f^2$, and

$$E_{\rm HF}=0,\qquad E_{\rm dc}=-\frac{U_{\rm eff}}2f(1-f),\qquad E_U=+\frac{U_{\rm eff}}2f(1-f).$$

A single electron has no repulsion energy, and Hartree-Fock respects this. The assumed functional has a spurious parabola with curvature $U_{\rm eff}$ between $f=0$ and $f=1$, and the correction removes it. If the curvature of the actual functional differs from the chosen $U_{\rm eff}$, part of it remains or is overcorrected.

**Fractional and equal occupations.** Two eigenorbitals of $n^\sigma$ with occupations $f_1$ and $f_2$ have potentials that differ by

$$v_2-v_1=U_{\rm eff}(f_1-f_2).$$

A shell with $n^\sigma=f\,1$ receives the same potential on every orbital, and at $f=\tfrac12$ the potential vanishes. Levels that lie wholly in the shell, or are hybridised equally, are then shifted rigidly and not split, so splitting a symmetry-degenerate shell requires unequal occupations. Levels with different shell weights still shift by different amounts, as the next remark shows. An isolated degenerate shell with one electron then has many self-consistent solutions: by part (iii), any orbital chosen to be filled is lowered and the rest are raised. Different starting points can therefore lead to different solutions. For fixed $h$ these all have the same energy, since $E_U=0$ for each. If $h$ splits the isolated shell slightly, the filled orbital must be an eigenorbital of $h$, and only the lowest one is a minimum of the energy.

**Hybridised levels.** Let $\psi$ be a non-degenerate eigenorbital of $h+\lambda\hat v$, with $\hat v$ fixed at its self-consistent value and $\lambda$ running from 0 to 1. The Hellmann-Feynman theorem, $d\varepsilon/d\lambda=\langle\psi|\hat v|\psi\rangle$, gives

$$\varepsilon(1)-\varepsilon(0)=\int_0^1\langle\psi_\lambda|\hat v|\psi_\lambda\rangle\,d\lambda=v_m\,\overline w .$$

The last form holds when $\psi_\lambda$ contains a single shell orbital $m$, an eigenvector of $\hat v$ with eigenvalue $v_m$; $\overline w$ is its weight $|\langle\phi_m|\psi_\lambda\rangle|^2$ averaged over $\lambda$. Since all eigenvalues of $\hat v$ lie between $-U_{\rm eff}/2$ and $U_{\rm eff}/2$, the min-max principle limits the shift of each ordered level to $U_{\rm eff}/2$ in size. For fixed $h$ the gap can grow by at most $U_{\rm eff}$. If the highest filled orbital lies wholly outside the shell and the lowest empty one wholly inside, and both keep these places, it grows by $U_{\rm eff}/2$.

## Worked example: two local orbitals with ligands

Let one spin channel contain local orbitals $a$ at $-0.2$ eV and $b$ at $+0.2$ eV. Each is coupled by $t=1.0$ eV to its own ligand orbital at $-5.0$ eV. There are three electrons, and the other spin channel is empty. The value $U_{\rm eff}=4$ eV found above is used as a parameter of this two-orbital shell.

Without hybridisation, the three electrons fill both ligand orbitals and $a$. The gap between $a$ and $b$ grows from 0.4 to 4.4 eV, which is the full $U_{\rm eff}$ of part (iii).

With hybridisation, each local orbital at energy $\epsilon$ and its ligand at $\epsilon_L$ form a bonding and an antibonding level,

$$\varepsilon_\pm=\frac{\epsilon+\epsilon_L}2\pm\sqrt{\left(\frac{\epsilon-\epsilon_L}2\right)^2+t^2}.$$

The electrons fill both bonding levels and the antibonding level of pair $a$. Both orbitals of pair $a$ are then full, so $n_a=1$. Orbital $b$ is occupied through its small share in a bonding level. Before the correction, the frontier levels are

$$\varepsilon_a=-2.6+\sqrt{2.4^2+1}=0.000\ \text{eV},\qquad \varepsilon_b=-2.4+\sqrt{2.6^2+1}=0.386\ \text{eV}.$$

With the correction, iteration from the uncorrected density leads to a self-consistent solution with $n_b=0.0186$, compared with 0.0333 without the correction: raising $b$ away from its ligand reduces their mixing. A second self-consistent solution, with $b$ filled and $a$ nearly empty, lies 0.39 eV higher in total energy. It is a saddle point, not a minimum: rotating the empty orbital from $a$ towards $b$ lowers the energy. It is not considered further. The potentials are

$$v_a=4\,(0.5-1)=-2.000\ \text{eV},\qquad v_b=4\,(0.5-0.0186)=1.926\ \text{eV}.$$

The shifted local energies are $-2.200$ and $2.126$ eV. The frontier levels become

$$\varepsilon_a=-3.6+\sqrt{1.4^2+1}=-1.880\ \text{eV},\qquad \varepsilon_b=-1.4372+\sqrt{3.5628^2+1}=2.263\ \text{eV}.$$

The gap is now 4.143 eV, an increase of 3.757 eV instead of 4 eV. The $\lambda$-averaged local weights account for this. They are 0.940 for the filled level and 0.975 for the empty one, so the shifts are $-2.000\times0.940=-1.880$ eV and $1.926\times0.975=1.878$ eV. Of the missing 0.24 eV, $4\times0.0186=0.07$ eV comes from the incomplete occupation contrast. The ligand share of the filled level accounts for $2.000\times0.060=0.12$ eV, and that of the empty level for $1.926\times0.025=0.05$ eV.

The energies follow from $N=1.0186$. Since $N^2-\mathrm{Tr}\,n^2=2n_an_b$ for this diagonal matrix,

$$E_{\rm HF}=\tfrac42\,(2\times1\times0.0186)=0.0744\ \text{eV},\qquad E_{\rm dc}=\tfrac42\times1.0186\times0.0186=0.0379\ \text{eV}.$$

Their difference is 0.0365 eV. The formula of part (i) gives the same value, $\tfrac42\times0.0186\times0.9814=0.0365$ eV. The correction energy $E_U$ is about a hundredth of the increase in the gap: the occupations are close to 0 and 1, where $f(1-f)$ is small but its slope is nearly as large as it can be.

The self-consistent state was also compared with a direct minimisation of the total energy over three-electron determinants with real coefficients, started from several random points. The lowest energy found and its density matrix agree with those of the self-consistent solution used above within the numerical tolerance. The values used here are listed in the numerical output below.

## Values computed for the example and the checks

```
Slater integral F0: 5.0 eV
Slater integral F2: 8.0 eV
Slater integral F4: 6.0 eV
U: 5.0000 eV
J: 1.0000 eV
Ueff = U - J: 4.0000 eV
mean parallel-spin pair energy, full d tensor: 4.0000 eV
lower parallel pair level (3F, 7 orbital states): 3.5714 eV
upper parallel pair level (3P, 3 orbital states): 5.0000 eV
bare local level a: -0.2 eV
bare local level b: 0.2 eV
ligand level: -5.0 eV
hopping: 1.0 eV
occupation of a without correction: 1.0000
occupation of b without correction: 0.0333
occupation of a with correction: 1.0000
occupation of b with correction: 0.0186
shell electron number N: 1.0186
Tr n^2: 1.0003
Hartree-Fock shell energy: 0.0744 eV
double-counting energy: 0.0379 eV
correction energy E_U: 0.0365 eV
potential on a: -2.0000 eV
potential on b: 1.9256 eV
potential difference b - a: 3.9256 eV
highest filled level without correction: 0.0000 eV
lowest empty level without correction: 0.3857 eV
highest filled level with correction: -1.8795 eV
lowest empty level with correction: 2.2633 eV
gap without correction: 0.3857 eV
gap with correction: 4.1428 eV
gap increase: 3.7571 eV
averaged local weight, filled level: 0.9398
averaged local weight, empty level: 0.9751
shift of filled level: -1.8795 eV
shift of empty level: 1.8776 eV
no hybridisation: gap without correction: 0.4000 eV
no hybridisation: gap with correction: 4.4000 eV
no hybridisation: gap increase: 4.0000 eV
```
